**Correlation factor of a planar walk with symmetric Markov turning**

For jumps of equal length $a$ with independent turning angles that all follow one left-right symmetric law, the program tests $f=\lim\langle R_n^2\rangle/(na^2)=(1+c)/(1-c)$, where $R_n$ is the displacement after $n$ jumps and $c$ the mean cosine between consecutive jumps. Enumeration of all short paths on honeycomb and square lattices asserts the finite-$n$ law, and on the honeycomb also the correlations $c^j$ between jumps $j$ steps apart. The slowest eigenvalue of a master equation at small wavevector independently asserts the long-time limit, and the output shows $f=0.50000$ at $c=-1/3$. With the same mean cosine, fully handed turning gives 0.3846 and alternating site types give 0.3333, so the symmetry and the single turning law both matter. For rough Ga-on-GaN(0001) inputs at 1000 K, the diffusion coefficient is $1.84\times10^{-5}$ cm²/s, three quarters of the value without memory at the same onward rate. The master equation also asserts the corrections for fading memory, unequal site energies and immediate onward hops, which multiply the diffusion coefficient by 1.05, 1.52 and 1.33. Quadrature asserts the tunnelling factor of 1.01.

## Verification by program

```python
"""Correlation factor of a planar walk with equal jumps and Markov turning.

Result under test: f = lim <R_n^2>/(n a^2) = (1+c)/(1-c), where
a = jump length, n = number of jumps, R_n = displacement after n jumps,
c = mean cosine of the angle between consecutive jumps.
The turning angles are independent, with one left-right symmetric law.
On a honeycomb the next jump is a return (180 deg) or a turn of +-60 deg.
w = rate of one onward exit, b*w = rate of the return exit,
D = f a^2 Gamma/4 with Gamma = mean total jump rate.
Independent roads: enumeration of all paths, and the slowest eigenvalue
of the master equation at small wavevector.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit


def enumerate_paths(angles_deg, probabilities, n):
    """Return <R_n^2>/n and <u_1.u_(1+j)> for j = 0..n-1, with a = 1."""
    turns = np.exp(1j * np.radians(angles_deg))
    mean_square = 0.0
    correlations = np.zeros(n)
    for path in itertools.product(range(len(turns)), repeat=n - 1):
        chosen = list(path)
        weight = np.prod(np.array(probabilities)[chosen])
        jumps = np.concatenate(([1.0 + 0j], np.cumprod(turns[chosen])))
        mean_square += weight * abs(jumps.sum()) ** 2
        correlations += weight * jumps.real
    return mean_square / n, correlations


def master_diffusion(site_rates=(1.0, 1.0), returns=(2.5, 2.5), loss=0.0,
                     onward=0.0, handed=0.0, heading=0.3):
    """D in units of a^2 w from the master equation on the honeycomb.

    State = (direction of last jump, memory kind); kind 0 remembers,
    kind 1 has forgotten, kind 2 is about to hop onward at once.
    """
    wave = 0.01           # wavevector times a; relative error about wave^2
    fast = 1.0e5          # exit rate of the short-lived onward state
    matrix = np.zeros((18, 18), dtype=complex)

    def add(old, new, rate, phase=1.0):
        matrix[new, old] += rate * phase
        matrix[old, old] -= rate

    for last in range(6):
        site = last % 2
        w_site = site_rates[site]
        for kind in range(3):
            old = 3 * last + kind
            if kind == 2:
                exits = {1: fast / 2, 5: fast / 2}
            else:
                back = returns[site] if kind == 0 else 1.0
                exits = {3: back * w_site, 1: (1 + handed) * w_site,
                         5: (1 - handed) * w_site}
            for turn, rate in exits.items():
                new_direction = (last + turn) % 6
                angle = new_direction * np.pi / 3
                phase = np.exp(1j * wave * np.cos(angle - heading))
                add(old, 3 * new_direction, rate * (1 - onward), phase)
                add(old, 3 * new_direction + 2, rate * onward, phase)
            if kind == 0:
                add(old, 3 * last + 1, loss)
    return -np.linalg.eigvals(matrix).real.max() / wave ** 2


def factor(c):
    return (1 + c) / (1 - c)


def finite_factor(c, n):
    return factor(c) - 2 * c * (1 - c ** n) / (n * (1 - c) ** 2)


def close(value, reference, tolerance=5e-4):
    # default tolerance covers the finite wavevector of the master equation
    assert abs(value / reference - 1) < tolerance, (value, reference)


# Enumeration on two lattices with the same mean cosine, and other cosines
b = 2.5
p_back = b / (b + 2)
p_side = 1 / (b + 2)
n_short = 8
hex_angles = [180, 60, -60]
hex_f, hex_corr = enumerate_paths(hex_angles, [p_back, p_side, p_side], n_short)
c = hex_corr[1]
close(c, -1 / 3, 1e-12)
close(c, (1 - 3 * p_back) / 2, 1e-12)
assert np.allclose(hex_corr, c ** np.arange(n_short), atol=1e-12)
close(hex_f, finite_factor(c, n_short), 1e-12)
square_f, square_corr = enumerate_paths([0, 180, 90, -90],
                                        [1 / 6, 1 / 2, 1 / 6, 1 / 6], 7)
close(square_corr[1], -1 / 3, 1e-12)
close(square_f, finite_factor(-1 / 3, 7), 1e-12)
for p_test in (0.1, 0.8, 1.0):
    side = (1 - p_test) / 2
    f_test, corr_test = enumerate_paths(hex_angles, [p_test, side, side], 6)
    # absolute tolerance because the even-n value is zero for pure reversal
    assert abs(f_test - finite_factor(corr_test[1], 6)) < 1e-12

# Long-time limit from the master equation, several return ratios
f = factor(c)
for b_test in (0.2, 1.0, 2.5, 9.0):
    d_test = master_diffusion(returns=(b_test, b_test))
    c_test = (1 - b_test) / (b_test + 2)
    close(4 * d_test / (b_test + 2), factor(c_test))
    close(4 * d_test / (b_test + 2), 3 / (2 * b_test + 1))
d_memory = master_diffusion()
d_plain = master_diffusion(returns=(1.0, 1.0))
f_master = 4 * d_memory / (b + 2)
close(master_diffusion(heading=1.1), d_memory)
close(d_memory / d_plain, (b + 2) / (2 * b + 1))

# Same mean cosine, but an assumption broken
_, handed_corr = enumerate_paths(hex_angles, [p_back, 2 * p_side, 0.0], 3)
close(handed_corr[1], c, 1e-12)
z = p_back * np.exp(1j * np.pi) + 2 * p_side * np.exp(1j * np.pi / 3)
f_handed = (1 - abs(z) ** 2) / abs(1 - z) ** 2
close(4 * master_diffusion(handed=1.0) / (b + 2), f_handed)
assert abs(f_handed - f) > 0.05
c1, c2 = 0.0, -2 / 3
b1, b2 = [(1 - 2 * x) / (1 + x) for x in (c1, c2)]
f_two = (1 + c1) * (1 + c2) / (1 - c1 * c2)
gamma_two = 2 / (1 / (b1 + 2) + 1 / (b2 + 2))
close(4 * master_diffusion(returns=(b1, b2)) / gamma_two, f_two)
assert abs(f_two - f) > 0.05
# a second pair, for which the product c1*c2 does not vanish
ca, cb = [(1 - x) / (x + 2) for x in (2.0, 5.0)]
gamma_ab = 2 / (1 / 4.0 + 1 / 7.0)
close(4 * master_diffusion(returns=(2.0, 5.0)) / gamma_ab,
      (1 + ca) * (1 + cb) / (1 - ca * cb))

# Worked example: rough inputs for a Ga-like adatom on bare GaN(0001)
temperature = 1000.0      # K
barrier = 0.4             # eV
attempt = 1.0e13          # Hz
lattice = 0.319           # nm
kt = const.k * temperature / const.e
jump = lattice / np.sqrt(3)
w = attempt * np.exp(-barrier / kt)
lowering = kt * np.log(b)
w_return = attempt * np.exp(-(barrier - lowering) / kt)
gamma = 2 * w + w_return
d_nm = f * jump ** 2 * gamma / 4
d_cm = d_nm * 1e-14
close(d_nm, d_memory * jump ** 2 * w)
rms = np.sqrt(4 * d_nm * 1e-6)

# Neglected effect: memory fades during the residence
memory_life = 10e-12      # s
loss = 1 / memory_life
c_fade = c * gamma / (gamma + loss)
f_fade = factor(c_fade)
gamma_fade = (gamma + loss) / (1 + loss / (3 * w))
d_fade = f_fade * gamma_fade / (f * gamma)
close(master_diffusion(loss=loss / w) / d_memory, d_fade)

# Neglected effect: one site type lies higher, saddle energy unchanged
site_gap = 0.1            # eV
rate_ratio = np.exp(site_gap / kt)
d_gap = 2 * rate_ratio / (1 + rate_ratio)
close(master_diffusion(site_rates=(1.0, rate_ratio)) / d_memory, d_gap)

# Neglected effect: some landings continue onward without a thermal wait
onward = 0.1
c_onward = onward * 0.5 + (1 - onward) * c
f_onward = factor(c_onward)
d_onward = f_onward / (f * (1 - onward))
close(master_diffusion(onward=onward) / d_memory, d_onward)

# Neglected effect: tunnelling, parabolic barrier of the attempt frequency
quantum = const.h * attempt / const.e
u = quantum / kt


def thermal_flux(x):
    return np.exp(-x) * expit(2 * np.pi * x / u)


tunnelling = quad(thermal_flux, -10, 0)[0] + quad(thermal_flux, 0, 60)[0]
close(tunnelling, (u / 2) / np.sin(u / 2), 1e-6)

print(f"return probability p_b            {p_back:.4f}")
print(f"each onward probability           {p_side:.4f}")
print(f"mean cosine c, lag 1              {hex_corr[1]:.5f}")
print(f"correlation, lag 2                {hex_corr[2]:.5f}")
print(f"correlation, lag 3                {hex_corr[3]:.5f}")
print(f"enumerated <R^2>/(n a^2), n={n_short}     {hex_f:.5f}")
print(f"square lattice, same c, n=7       {square_f:.5f}")
print(f"f from formula                    {f:.5f}")
print(f"f from master equation            {f_master:.5f}")
print(f"f, fully handed turning, same c   {f_handed:.4f}")
print(f"f, alternating cosines, same mean {f_two:.4f}")
print(f"temperature                       {temperature:.0f} K")
print(f"thermal energy kT                 {kt:.5f} eV")
print(f"onward barrier                    {barrier:.2f} eV")
print(f"barrier / kT                      {barrier / kt:.2f}")
print(f"attempt frequency                 {attempt:.1e} Hz")
print(f"lattice constant                  {lattice:.3f} nm")
print(f"jump length a                     {jump:.4f} nm")
print(f"return / onward rate ratio b      {b:.2f}")
print(f"lowering of return barrier        {lowering:.4f} eV")
print(f"one onward rate w                 {w:.3e} 1/s")
print(f"return rate                       {w_return:.3e} 1/s")
print(f"total jump rate Gamma             {gamma:.3e} 1/s")
print(f"mean residence time               {1e12 / gamma:.2f} ps")
print(f"D with correlation                {d_cm:.3e} cm2/s")
print(f"D with correlation                {d_nm:.3e} nm2/s")
print(f"D at same Gamma with f=1          {d_cm / f:.3e} cm2/s")
print(f"D without memory (b=1)            {3 * w * jump**2 / 4 * 1e-14:.3e} cm2/s")
print(f"D with / without memory           {d_memory / d_plain:.4f}")
print(f"rms displacement after 1 us       {rms:.1f} nm")
print(f"assumed memory lifetime           {memory_life * 1e12:.0f} ps")
print(f"fading memory: c                  {c_fade:.4f}")
print(f"fading memory: f                  {f_fade:.4f}")
print(f"fading memory: D multiplied by    {d_fade:.4f}")
print(f"assumed site energy difference    {site_gap:.2f} eV")
print(f"site difference: D multiplied by  {d_gap:.4f}")
print(f"assumed onward-hop fraction       {onward:.2f}")
print(f"onward hops: c                    {c_onward:.4f}")
print(f"onward hops: f                    {f_onward:.4f}")
print(f"onward hops: D multiplied by      {d_onward:.4f}")
print(f"barrier quantum h*nu              {quantum:.4f} eV")
print(f"tunnelling: rates multiplied by   {tunnelling:.4f}")
print("every check passed")
```

It prints:

```
return probability p_b            0.5556
each onward probability           0.2222
mean cosine c, lag 1              -0.33333
correlation, lag 2                0.11111
correlation, lag 3                -0.03704
enumerated <R^2>/(n a^2), n=8     0.54687
square lattice, same c, n=7       0.55360
f from formula                    0.50000
f from master equation            0.50000
f, fully handed turning, same c   0.3846
f, alternating cosines, same mean 0.3333
temperature                       1000 K
thermal energy kT                 0.08617 eV
onward barrier                    0.40 eV
barrier / kT                      4.64
attempt frequency                 1.0e+13 Hz
lattice constant                  0.319 nm
jump length a                     0.1842 nm
return / onward rate ratio b      2.50
lowering of return barrier        0.0790 eV
one onward rate w                 9.640e+10 1/s
return rate                       2.410e+11 1/s
total jump rate Gamma             4.338e+11 1/s
mean residence time               2.31 ps
D with correlation                1.839e-05 cm2/s
D with correlation                1.839e+09 nm2/s
D at same Gamma with f=1          3.679e-05 cm2/s
D without memory (b=1)            2.453e-05 cm2/s
D with / without memory           0.7500
rms displacement after 1 us       85.8 nm
assumed memory lifetime           10 ps
fading memory: c                  -0.2709
fading memory: f                  0.5737
fading memory: D multiplied by    1.0491
assumed site energy difference    0.10 eV
site difference: D multiplied by  1.5228
assumed onward-hop fraction       0.10
onward hops: c                    -0.2500
onward hops: f                    0.6000
onward hops: D multiplied by      1.3333
barrier quantum h*nu              0.0414 eV
tunnelling: rates multiplied by   1.0097
every check passed
```
